\section*{Bardeen's gate-silicon tunnelling element as a position-independent surface integral}

\section{Why the coupling needs care}

A leakage calculation that couples a gate state $\psi_L$ to an inversion-layer state $\psi_R$ through $\langle\psi_R|H|\psi_L\rangle$ gives a current that depends on where the zero of energy is put. The two states belong to different Hamiltonians and are not orthogonal. Adding a constant $c$ to the potential therefore changes that element by $c\langle\psi_R|\psi_L\rangle$, and this overlap carries the same small tunnelling exponential as the coupling itself. Multiplying the two tails at some chosen plane is no cure: the product is not an energy, and in a tilted barrier it changes with the plane. The quantity to compute is a surface integral inside the oxide. It is independent of the surface under one condition, equal energies, and has a known correction when that condition fails.

\section{Hamiltonians and conventions}

The gate fills $z<0$, the oxide $0<z<d$ and the silicon $z>d$. The model is one-electron, elastic and spinless, without magnetic field, with a local potential $V$ and an effective mass $m$ that may differ between layers:
\begin{equation}
H=-\nabla\cdot\frac{\hbar^2}{2m}\nabla+V .
\end{equation}
At an interface $\psi$ and $(1/m)\,\partial\psi/\partial z$ are continuous. Two auxiliary Hamiltonians isolate the electrodes. $H_L$ equals $H$ for $z<d$ and continues the oxide, with its mass and its edge height, into $z>d$. $H_R$ equals $H$ for $z>0$ and continues the oxide into $z<0$. Their normalised states obey
\begin{equation}
H_L\psi_L=E_L\psi_L,\qquad H_R\psi_R=E_R\psi_R .
\end{equation}
Inside the oxide, and nowhere else, both states solve the equation of the full $H$.

If the mass steps at $z=d$, $\psi_L$ has the wrong slope for $H$ there, and applying $H$ to it directly would produce a delta function at that interface. The quadratic form avoids this, since it needs first derivatives only:
\begin{equation}
h(f,g)=\int\Big[\frac{\hbar^2}{2m}\nabla f^*\cdot\nabla g+Vf^*g\Big]d^3r .
\end{equation}
Let $s=\langle\psi_R|\psi_L\rangle$. The transfer element is defined as
\begin{equation}
M=h(\psi_R,\psi_L)-E_L\,s .
\label{def}
\end{equation}
A shift of $V$ by $c$ adds $cs$ to the first term and, through $E_L\to E_L+c$, removes it in the second.

\section{Why $E_L$ is subtracted}

Take the trial state
\begin{equation}
\Psi=a_L\psi_Le^{-iE_Lt/\hbar}+a_R\psi_Re^{-iE_Rt/\hbar}
\end{equation}
and project the Schr\"odinger equation on $\psi_R$, that is, set $i\hbar\langle\psi_R|\partial_t\Psi\rangle=h(\psi_R,\Psi)$:
\begin{align}
&(i\hbar\dot a_L+E_La_L)\,s\,e^{-iE_Lt/\hbar}+(i\hbar\dot a_R+E_Ra_R)e^{-iE_Rt/\hbar}\nonumber\\
&\quad=a_L\,h(\psi_R,\psi_L)e^{-iE_Lt/\hbar}+a_R\,h(\psi_R,\psi_R)e^{-iE_Rt/\hbar}.
\end{align}
Move the terms in $E_L$ and $E_R$ to the right and write $D_R=h(\psi_R,\psi_R)-E_R$:
\begin{equation}
i\hbar\dot a_Re^{-iE_Rt/\hbar}+i\hbar s\,\dot a_Le^{-iE_Lt/\hbar}
=Ma_Le^{-iE_Lt/\hbar}+D_Ra_Re^{-iE_Rt/\hbar}.
\end{equation}
The combination (\ref{def}) has appeared by itself.

Now let $K=\int_0^d\kappa\,dz$, with $\kappa=\sqrt{2m(V-E)}/\hbar$. Both $M$ and $s$ contain one tail and scale as $e^{-K}$, apart from prefactors that vary much more slowly with thickness. $D_R$ comes from the density of $\psi_R$ in the gate, where $H$ and $H_R$ differ, so it scales as $e^{-2K}$. The same holds for $D_L=h(\psi_L,\psi_L)-E_L$. Start with $a_L=1$, $a_R=0$. Projection on $\psi_L$ shows that $\dot a_L$ is driven by $D_L$, by $s^*\dot a_R$ and by a return term of order $e^{-K}a_R$, all of order $e^{-2K}$ while $a_R$ is itself of order $e^{-K}$. To leading order in $e^{-K}$, and while $a_R$ is small,
\begin{equation}
i\hbar\,\dot a_R=M\,e^{i(E_R-E_L)t/\hbar}.
\label{amp}
\end{equation}

\section{From volume to surface}

Choose a surface $\Sigma$ inside the oxide that separates gate from silicon, with $d\mathbf S$ pointing towards the silicon. Cut the integral (\ref{def}) at $\Sigma$.

On the gate side $\psi_L$ solves the full equation, so the derivative is moved off $\psi_R^*$:
\begin{equation}
\int_{G}\frac{\hbar^2}{2m}\nabla\psi_R^*\cdot\nabla\psi_L\,d^3r
=\int_\Sigma\frac{\hbar^2}{2m}\psi_R^*\nabla\psi_L\cdot d\mathbf S
-\int_G\psi_R^*\,\nabla\cdot\frac{\hbar^2}{2m}\nabla\psi_L\,d^3r .
\end{equation}
The interface $z=0$ contributes nothing, because $\psi_R^*$ and $(1/m)\partial_z\psi_L$ are continuous there. The far end of the gate contributes only through the tail of $\psi_R$, which is negligible for a gate many decay lengths deep. Lateral boundaries cancel by periodicity. Adding $\int_G(V-E_L)\psi_R^*\psi_L\,d^3r$ completes the expression $(H-E_L)\psi_L=0$, and the volume terms vanish. The gate side gives
\begin{equation}
M_G=\int_\Sigma\frac{\hbar^2}{2m}\psi_R^*\nabla\psi_L\cdot d\mathbf S .
\end{equation}

On the silicon side $\psi_R$ is the state that solves the full equation, so the derivative is moved off $\psi_L$. The outward normal of this region at $\Sigma$ is opposite to $d\mathbf S$, which gives the minus sign:
\begin{equation}
\int_{S}\frac{\hbar^2}{2m}\nabla\psi_R^*\cdot\nabla\psi_L\,d^3r
=-\int_\Sigma\frac{\hbar^2}{2m}\psi_L\nabla\psi_R^*\cdot d\mathbf S
-\int_S\psi_L\,\nabla\cdot\frac{\hbar^2}{2m}\nabla\psi_R^*\,d^3r .
\end{equation}
At $z=d$ it is now $\psi_L$ and $(1/m)\partial_z\psi_R^*$ that are continuous. Since $-\nabla\cdot(\hbar^2/2m)\nabla\psi_R^*+V\psi_R^*=E_R\psi_R^*$, the volume terms leave $E_R-E_L$ times the overlap. The sum of both sides is
\begin{equation}
M=\underbrace{\int_\Sigma\frac{\hbar^2}{2m}\big(\psi_R^*\nabla\psi_L-\psi_L\nabla\psi_R^*\big)\cdot d\mathbf S}_{S_\Sigma}
+(E_R-E_L)\int_S\psi_R^*\psi_L\,d^3r .
\label{main}
\end{equation}

\section{Position independence and its condition}

Take the divergence of the integrand of $S_\Sigma$ in the oxide. The products $\nabla\psi_R^*\cdot\nabla\psi_L$ cancel, and the two wave equations replace the second derivatives:
\begin{align}
&\nabla\cdot\Big[\frac{\hbar^2}{2m}(\psi_R^*\nabla\psi_L-\psi_L\nabla\psi_R^*)\Big]\nonumber\\
&\quad=\psi_R^*(V-E_L)\psi_L-\psi_L(V-E_R)\psi_R^*=(E_R-E_L)\psi_R^*\psi_L .
\label{div}
\end{align}
By Gauss's theorem, moving the surface from $\Sigma_1$ to $\Sigma_2$, nearer the silicon, changes the surface term by
\begin{equation}
S_{\Sigma_2}-S_{\Sigma_1}=(E_R-E_L)\int_{\Sigma_1}^{\Sigma_2}\psi_R^*\psi_L\,d^3r .
\label{drift}
\end{equation}
For $E_L=E_R$ the right side is zero, so $M=S_\Sigma$ for every such surface, flat or curved, whatever the shape of the potential in the oxide. For unequal energies the surface term drifts, while the overlap term in (\ref{main}) loses just what the surface term gains.

Outside the oxide the argument ends. In the silicon $\psi_L$ still decays as if it were in oxide, so the two functions obey different equations and (\ref{div}) does not hold.

Constancy is a useful check on an oxide solver, but a limited one. Equation (\ref{div}) uses only the wave equation in the oxide. Two solutions with wrong normalisation or wrong matching at the interfaces also give a constant surface term.

\section{Why the integral is like a current}

Define the transition current
\begin{equation}
\mathbf j_{RL}=\frac{\hbar}{2mi}\big(\psi_R^*\nabla\psi_L-\psi_L\nabla\psi_R^*\big).
\end{equation}
Since $i\hbar\cdot\hbar/(2mi)=\hbar^2/2m$, at equal energy
\begin{equation}
M=i\hbar\int_\Sigma\mathbf j_{RL}\cdot d\mathbf S .
\end{equation}
It is not the current of either state: two real bound functions carry no current separately, yet $M$ is not zero. A current needs both. In $\Psi=b_L\psi_L+b_R\psi_R$ the cross terms of the ordinary probability current are $b_R^*b_L\mathbf j_{RL}$ plus its conjugate. The flow through $\Sigma$ due to them is
\begin{equation}
I=2\,\mathrm{Re}\Big(b_R^*b_L\frac{M}{i\hbar}\Big)=\frac{2}{\hbar}\,\mathrm{Im}\,(b_R^*b_LM).
\end{equation}
Using $i\hbar\dot a_R=Ma_L$ in $d|a_R|^2/dt=2\,\mathrm{Re}(a_R^*\dot a_R)$ gives the same expression, so what crosses $\Sigma$ is what the silicon state gains.

\section{Planar layers and the uniform barrier}

For flat interfaces of area $A$ write $\psi=\varphi(z)e^{i\mathbf k\cdot\boldsymbol\rho}/\sqrt A$. The lateral integral gives zero unless both in-plane wavevectors agree. For equal ones the area cancels:
\begin{equation}
M=\frac{\hbar^2}{2m}\big(\varphi_R^*\varphi_L'-\varphi_L\varphi_R^{*\prime}\big)_{z_0}\qquad(E_L=E_R),
\label{wr}
\end{equation}
where $m$ is the oxide mass along $z$.

In a uniform barrier, $\varphi_L=A_Le^{-\kappa z}$ and $\varphi_R=A_Re^{\kappa(z-d)}$. Each term of (\ref{wr}) supplies $-\kappa$, so
\begin{equation}
M=-\frac{\hbar^2\kappa}{m}A_R^*A_L\,e^{-\kappa d}.
\end{equation}
The plane $z_0$ has cancelled between the growing and the decaying exponential. The sign depends on the phases chosen for the states; rates contain $|M|^2$.

In a slowly tilted barrier the leading semiclassical forms are $\varphi\propto\kappa^{-1/2}\exp(\mp\int\kappa\,dz)$. The product $\varphi_L\varphi_R$ then varies as $1/\kappa$, the difference of the logarithmic slopes, $\varphi_L'/\varphi_L-\varphi_R'/\varphi_R$, is $-2\kappa$, and the two variations compensate.

\section{What $M$ predicts}

\subsection{Two discrete levels}
Let $E_L=E_R=E_0$ with real functions, and let $D_L=D_R=D$ for simplicity. Within the space of these two states, an energy $E_0+\epsilon$ of the combined structure satisfies $(D-\epsilon)^2=(M-\epsilon s)^2$, hence
\begin{equation}
\epsilon_\pm=\frac{D\pm M}{1\pm s},\qquad
\epsilon_+-\epsilon_-=\frac{2(M-Ds)}{1-s^2}.
\end{equation}
The splitting is $2|M|$ with a relative correction of order $e^{-2K}$. Unequal $D$ values add $(D_L-D_R)^2$ to $4M^2$ under a square root, which is again a relative $e^{-2K}$.

\subsection{A long gate}
In a gate of length $L_g$ the wave is $\sqrt{2/L_g}$ times a sine of unit amplitude. Let $W$ be (\ref{wr}) computed with the unit-amplitude wave, so that $|M|^2=2W^2/L_g$. The levels are spaced by $\pi/L_g$ in $k$, and $dE/dk=\hbar^2k/m_g$, so their density is $\rho=L_gm_g/(\pi\hbar^2k)$. The golden rule, which follows from (\ref{amp}) for a dense set of gate levels, gives
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\,\frac{2W^2}{L_g}\,\frac{L_gm_g}{\pi\hbar^2k}
=\frac{4W^2}{\hbar^2v},\qquad v=\frac{\hbar k}{m_g}.
\label{rate}
\end{equation}
The gate length has cancelled. The same $|M|^2$ serves for flow from silicon to gate, because exchanging the states at equal energy only conjugates $M$.

For the uniform barrier, matching a unit sine to $A_Le^{-\kappa z}$ gives $A_L^2=1/(1+v_b^2/v^2)$ with $v_b=\hbar\kappa/m$, and
\begin{equation}
\Gamma=\frac{4\,v\,v_b^2}{v^2+v_b^2}\,A_R^2\,e^{-2\kappa d}.
\end{equation}
At fixed $\kappa$ and $A_R$ the rate is largest for $v=v_b$: a gate velocity far above or below $v_b$ reflects the electron.

\section{Example: 2 nm oxide in inversion}

The example is an n-channel device with a 2.00 nm SiO$_2$ film at 5.00 MV/cm and an n$^+$ silicon gate. The barrier is 3.10 eV on both sides and the oxide mass $0.5\,m_0$. The mass along $z$ is $0.916\,m_0$ in silicon and gate. These are rough typical values. Energies count from the silicon band edge at $z=d$, so the oxide voltage of 1.00 V puts the gate band edge at $-1.00$ eV.

Gauss's law gives $1.078\times10^{13}$ cm$^{-2}$ of charge in the silicon. Of this, $3.0\times10^{12}$ is taken as depletion charge and $7.78\times10^{12}$ remains as inversion charge. A triangular well with the field of the depletion charge plus half the inversion charge, 1.065 MV/cm, has its lowest level at $E_R=0.1727$ eV. A gate 20.61 nm long has a level at the same energy. The two states at $\mathbf k=0$ then give:

\begin{center}
\begin{tabular}{cccc}
$z_0$ (nm) & $\varphi_L$ (nm$^{-1/2}$) & $\varphi_R$ (nm$^{-1/2}$) & $S$ ($10^{-7}$ eV)\\
0.0 & $1.54\times10^{-1}$ & $1.97\times10^{-6}$ & $-2.336$\\
1.0 & $6.95\times10^{-4}$ & $3.91\times10^{-4}$ & $-2.336$\\
2.0 & $1.78\times10^{-6}$ & $1.40\times10^{-1}$ & $-2.336$
\end{tabular}
\end{center}

Each function changes by nearly five orders of magnitude, while the surface term over five planes has a relative spread of $2\times10^{-14}$. Direct integration of (\ref{def}) gives the same value. The middle plane can be checked by hand. There $V-E=2.60-0.173=2.427$ eV, and with $\hbar^2/2m_0=0.0381$ eV nm$^2$,
\begin{equation}
\kappa=\sqrt{0.5\times2.427/0.0381}=5.64\ \mathrm{nm}^{-1}.
\end{equation}
The semiclassical estimate $-(\hbar^2/2m)\,2\kappa\,\varphi_L\varphi_R$ is
\begin{equation}
-\frac{0.0381}{0.5}\times11.29\times2.717\times10^{-7}=-2.34\times10^{-7}\ \mathrm{eV}.
\end{equation}

A plane 0.5 nm inside the silicon, used with the silicon mass, gives only 0.078 of $M$. For curved surfaces, a separate test took two equal-energy sums of four lateral waves in a uniform barrier; a wavy and a flat surface agreed to a relative $2\times10^{-16}$.

Lengthening the gate by 0.1 nm detunes the levels by $E_R-E_L=11.2$ meV. The surface term is then $-2.320\times10^{-7}$ eV at $z_0=0$ and $-2.260\times10^{-7}$ eV at $z_0=d$, a drift of 2.6\% in magnitude relative to the first. The overlap terms are $0.071\times10^{-7}$ and $0.011\times10^{-7}$ eV, and both sums are $-2.249\times10^{-7}$ eV, as (\ref{main}) requires.

The complete structure, solved without dividing it, has a splitting of $4.67227157\times10^{-7}$ eV, equal to $2|M|$ in all printed digits. With $K\approx2\times5.64=11.3$, the expected relative correction $e^{-2K}$ is of order $10^{-10}$.

For a long gate $|W|=7.523\times10^{-7}$ eV nm$^{1/2}$ and $k=5.310$ nm$^{-1}$. Equation (\ref{rate}), with $\hbar^2/2m_0$ separated out, reads
\begin{equation}
\Gamma=\frac{2W^2(m_g/m_0)}{\hbar\,(\hbar^2/2m_0)\,k}
=\frac{2(7.523\times10^{-7})^2\times0.916}{6.582\times10^{-16}\times0.0381\times5.310}
=7.79\times10^{3}\ \mathrm{s}^{-1}.
\end{equation}
An independent solution allows only an outgoing wave in the gate. Its energy is complex, the probability decays as $e^{2\,\mathrm{Im}E\,t/\hbar}$, and $-2\,\mathrm{Im}E/\hbar$ agrees with $\Gamma$ in all seven printed digits. If all inversion electrons sit in this level and the gate states are empty, $J=eN_{\rm inv}\Gamma=9.7\times10^{-3}$ A/cm$^2$.

\section{What the number is worth for a device}

The agreement above concerns Bardeen's step within the model. The model itself is much less certain. As a rough guide, real films of this thickness at this oxide voltage leak of the order of a tenth of an A/cm$^2$, above the result here. The field is typical of strong inversion and below the rough 10 MV/cm breakdown scale. Among the changes tried here, the one in the oxide dispersion has the largest effect. If $0.5\,m_0$ is read as a band-edge mass in a two-band oxide with a 9 eV gap, the mean mass in the barrier falls to $0.365\,m_0$ and the rate rises 21 times; if it is a mass fitted to tunnelling with a parabolic band, much of that factor is already in it. Lowering the whole barrier by the mid-oxide image energy, 0.18 eV, multiplies the rate by 2.5; this is a low estimate of the classical image effect, because the lowering is weakest at mid-oxide and grows towards both interfaces. The shortfall lies between a factor of a few and about ten in the rate, depending on how the divergence at the interfaces is cut off, so the full image effect may be as large as that of the dispersion. An oxide 0.1 nm thinner at the same field gives 2.7, and the full surface field in the well 2.1. The mean in-plane energy of 37 meV gives 1.12.

At 300 K the fourfold valleys hold 21\% of the electrons in this estimate but escape 7 times faster, so they would carry about two thirds of the current and raise the total 2.3 times. That figure ignores the large in-plane crystal wavevector of those valleys, whose conservation would strongly suppress their tunnelling through an oxide with its band minimum at zone centre. The gate masses used here also assume a gate crystal aligned with the silicon, which polysilicon is not. They also extend a band-edge mass to electrons that arrive about 1.17 eV above the gate band edge, where that mass is only approximate. Gate depletion and tunnelling through defects are left out of the current. At $10^{20}$ cm$^{-3}$ doping the full-depletion formula gives a gate band bending of 0.09 V; this is a low estimate, because the electrons of such a degenerate gate are removed only gradually as the bands bend. These factors were each found with the other settings fixed and should not simply be multiplied. The numerical output lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
oxide thickness 2.00 nm, oxide field 5.00 MV/cm
barrier 3.10 eV, oxide voltage 1.00 V
masses: oxide 0.5, silicon and gate 0.916 m0
silicon transverse mass 0.19 m0
permittivities: oxide 3.9, silicon 11.7
hbar^2/(2 m0) = 0.038100 eV nm^2
depletion charge density 3.000e+12 cm^-2
inversion charge density 7.776e+12 cm^-2
effective silicon field 1.0653 MV/cm
silicon level E_R = 0.172705 eV
gate wavenumber 5.3098 nm^-1
resonant gate length 20.61050 nm
plane z0 (nm), L (nm^-1/2), R (nm^-1/2), surface term (eV):
  0.00  1.5362e-01  1.9718e-06  -2.33613578e-07
  0.50  1.1138e-02  2.5754e-05  -2.33613578e-07
  1.00  6.9475e-04  3.9101e-04  -2.33613578e-07
  1.50  3.7566e-05  6.8852e-03  -2.33613578e-07
  2.00  1.7783e-06  1.3956e-01  -2.33613578e-07
M by quadrature of its definition -2.33613578e-07 eV
relative spread over planes 2.2e-14
surface term 0.5 nm inside silicon / M = 0.0777
exact level splitting 4.67227157e-07 eV
2|M| = 4.67227157e-07 eV
detuned gate length 20.71050 nm
detuned E_R - E_L = 11.2281 meV
detuned: z0 (nm), surface term (eV), overlap term (eV):
  0.00  -2.32044331e-07  7.12353685e-09
  1.00  -2.28868010e-07  3.94721547e-09
  2.00  -2.26039565e-07  1.11877009e-09
detuned M by quadrature -2.24920795e-07 eV
detuned surface term, change from z0=0 to d: -2.5878 %
wavy against flat surface, relative gap 2.4e-16
surface term W, unit gate amplitude -7.522749e-07 eV nm^1/2
escape rate, Bardeen 7.785905e+03 s^-1
escape rate, exact resonance 7.785905e+03 s^-1
lifetime 1.2844e-04 s
current density 9.7006e-03 A/cm2
Neglected effects (rate factor relative to the model):
  two-band oxide, gap 9 eV, mean mass 0.365 m0: 21.02
  image lowering 0.181 eV (optical permittivity 2.1): 2.50
  in-plane energy 36.9 meV, barrier lower by 22.9 meV: 1.120
  subband shares at 300 K: 0.779 0.009 0.212
  subband rates / first: 1.98 6.95
  current factor from all three subbands: 2.273
  full surface field in the well: 2.090
  oxide 0.1 nm thinner, same field: 2.70
  gate depletion bending at 1e20 cm^-3: 0.090 V
\end{verbatim}
